# Why sublattice positions matter in tight-binding optics: the doubled chain: a program that tests the result

```python
"""
Result under test: a uniform tight-binding chain described with a doubled cell
has no interband absorption when the velocity is (i/hbar)[H, x] with the true
site positions. Dropping the positions inside the cell gives the false result
  sigma = (e^2 a / 2 hbar) E / sqrt((4t)^2 - E^2),  E = photon energy < 4t,
at half filling, zero temperature, spin included.
Symbols: a = site spacing, t = hopping (H has -t), k = wave number,
tau = positions inside the cell, d = position of the second site.
Units inside: energy eV, length nm; "velocity" means hbar*v in eV nm;
1D conductivity in e^2/hbar * nm; its integral over angular frequency
(spectral weight) in e^2/hbar^2 * eV nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

# Rough parameters in the regime of polyacetylene
t = 2.5                # eV
a = 0.12               # nm, spacing along the chain axis
bond_length = 0.14     # nm
area = 0.15            # nm^2 of cross-section per chain
t_strong, t_weak = 2.85, 2.15   # eV, dimerised chain
shift = 0.004          # nm, shortening of the strong bond along the axis
scattering = 0.1       # eV, hbar / relaxation time
eps_r = 3.0            # screening between neighbours
temperature = 300.0    # K


def chain_hops(first, second=0.0):
    """Bonds (i, j, cell offset, amplitude); first[i] joins site i to i+1."""
    p = len(first)
    bonds = []
    for i, amplitude in enumerate(first):
        bonds.append((i, (i + 1) % p, (i + 1) // p, -amplitude))
        if second:
            bonds.append((i, (i + 2) % p, (i + 2) // p, -second))
    return bonds


def hamiltonian(k, bonds, p):
    """Bloch matrix with lattice-vector phases only."""
    h = np.zeros((p, p), complex)
    for i, j, cell, amplitude in bonds:
        h[i, j] += amplitude * np.exp(1j * k * cell * p * a)
    return h + h.conj().T


def bands_and_velocity(k, bonds, tau):
    """Energies and velocity matrix between bands for intracell positions tau."""
    tau = np.asarray(tau, float)
    p = len(tau)
    step = 1e-4
    h = hamiltonian(k, bonds, p)
    v = (hamiltonian(k + step, bonds, p)
         - hamiltonian(k - step, bonds, p)) / (2 * step)
    v = v + 1j * h * (tau[None, :] - tau[:, None])
    energy, states = np.linalg.eigh(h)
    return energy, states.conj().T @ v @ states


def interband(k, bonds, tau):
    energy, v = bands_and_velocity(k, bonds, tau)
    return energy[1] - energy[0], abs(v[1, 0])


def bloch_spectrum(bonds, tau, k_max=np.pi / (2 * a), points=4000):
    """Transition energies and spectral weights, lower band filled to k_max."""
    dk = 2 * k_max / points
    ks = -k_max + dk * (np.arange(points) + 0.5)
    data = np.array([interband(k, bonds, tau) for k in ks])
    return data[:, 0], dk * data[:, 1]**2 / data[:, 0]


def window(energies, weights, low, high):
    return weights[(energies > low) & (energies < high)].sum()


def sigma_false(E):
    return 0.5 * a * E / np.sqrt((4 * t)**2 - E**2)


gap = 2 * abs(t_strong - t_weak)
width = 2 * (t_strong + t_weak)


def sigma_dimer(E):
    root = np.sqrt((width**2 - E**2) * (E**2 - gap**2))
    return 0.5 * a * gap**2 * width**2 / (E**2 * root)


uniform = chain_hops([t, t])
true_tau, no_tau = [0.0, a], [0.0, 0.0]

# Matrix elements: Bloch calculation against the derived law for any d
for k in (0.7, 3.1, 8.9, 12.2):
    for d in (0.0, 0.05, a, 0.17):
        dE, v = interband(k, uniform, [0.0, d])
        assert abs(dE - 4 * t * abs(np.cos(k * a))) < 1e-10
        assert abs(v - abs(a - d) * dE / 2) < 1e-8

# Real-space ring: plane waves k and k + pi/a, bond lengths true or collapsed
ring = 40
sites = np.arange(ring)
k_ring = 2 * np.pi * 7 / (ring * a)
wave1 = np.exp(1j * k_ring * a * sites) / np.sqrt(ring)
wave2 = wave1 * (-1.0)**sites
ring_elements = []
for lengths in ([a, a], [0.0, 2 * a]):
    v_ring = np.zeros((ring, ring), complex)
    for n in sites:
        v_ring[n, (n + 1) % ring] = -1j * t * lengths[n % 2]
    v_ring = v_ring + v_ring.conj().T
    ring_elements.append(abs(wave2.conj() @ v_ring @ wave1))
assert ring_elements[0] < 1e-12
assert abs(ring_elements[1] - interband(k_ring, uniform, no_tau)[1]) < 1e-8
assert ring_elements[1] > 0.01

# Three-site cell with second-neighbour hopping
triple = chain_hops([t, t, t], second=0.3)
off = ~np.eye(3, dtype=bool)
v_good = bands_and_velocity(2.3, triple, [0, a, 2 * a])[1]
v_bad = bands_and_velocity(2.3, triple, [0, 0, 0])[1]
triple_good, triple_bad = abs(v_good[off]).max(), abs(v_bad[off]).max()
assert triple_good < 1e-8 and triple_bad > 0.01

# False conductivity formula against Bloch sums (error: one k pair per window)
E_false, w_false = bloch_spectrum(uniform, no_tau)
for low, high in ((1.5, 2.5), (3.0, 8.0)):
    target = quad(sigma_false, low, high)[0]
    assert abs(window(E_false, w_false, low, high) / target - 1) < 0.01


# Open chains: dipole spectra from the position operator itself
def open_chain(number):
    h = -t * (np.eye(number, k=1) + np.eye(number, k=-1))
    energy, states = np.linalg.eigh(h)
    half = number // 2
    dE = energy[half:, None] - energy[None, :half]
    n = np.arange(number)
    result = []
    for x in (a * n, 2 * a * (n // 2)):
        x = x - x.mean()
        dipole = states[:, half:].T @ (x[:, None] * states[:, :half])
        weight = 2 * np.pi / (number * a) * dE * dipole**2
        result.append((window(dE, weight, 3.0, 8.0), weight.sum()))
    return result


small_chain, large_chain = open_chain(600), open_chain(1200)
target_window = quad(sigma_false, 3.0, 8.0)[0]
(true_window, true_total), (bad_window, bad_total) = large_chain
# Level spacing and chain ends limit the agreement to the per cent range
assert abs(bad_window / target_window - 1) < 0.03
assert true_window < 0.02 * target_window
end_ratio = small_chain[0][0] / true_window
assert 1.8 < end_ratio < 2.2     # the remainder is an end effect, as 1/length
drude = 2 * a * t
assert abs(true_total / drude - 1) < 0.015
assert abs(bad_total / (2 * drude) - 1) < 0.015

# False interband weight equals the Drude weight at several fillings
single = chain_hops([t])
fill_rows = []
for electrons in (0.5, 0.8, 1.0):
    k_fermi = electrons * np.pi / (2 * a)
    step = 1e-4
    slopes = [(hamiltonian(q + step, single, 1)[0, 0].real
               - hamiltonian(q - step, single, 1)[0, 0].real) / (2 * step)
              for q in (k_fermi, -k_fermi)]
    drude_fill = 0.5 * (slopes[0] - slopes[1])
    false_fill = bloch_spectrum(uniform, no_tau, k_fermi, 1000)[1].sum()
    assert abs(false_fill / drude_fill - 1) < 1e-4
    fill_rows.append((electrons, drude_fill, false_fill))
assert abs(fill_rows[-1][1] - drude) < 1e-6

# Dimerised chain: true response, and dependence of the false one on the cell
dimer = chain_hops([t_strong, t_weak])
dimer_other = chain_hops([t_weak, t_strong])
d_short = a - shift
for k in (0.9, 5.0, 11.0):
    dE, v = interband(k, dimer, true_tau)
    assert abs(v - 2 * a * abs(t_strong**2 - t_weak**2) / dE) < 1e-8
    first = interband(k, dimer, [0, d_short])[1]
    second = interband(k, dimer_other, [0, 2 * a - d_short])[1]
    assert abs(first - second) < 1e-8
    assert abs(interband(k, dimer, no_tau)[1]
               - interband(k, dimer_other, no_tau)[1]) > 1e-3
k_edge = np.pi / (2 * a)
gap_numeric, edge_true = interband(k_edge, dimer, true_tau)
edge_shifted = interband(k_edge, dimer, [0, d_short])[1]
edge_bad1 = interband(k_edge, dimer, no_tau)[1]
edge_bad2 = interband(k_edge, dimer_other, no_tau)[1]
assert abs(gap_numeric - gap) < 1e-10
assert abs(edge_true - a * (t_strong + t_weak)) < 1e-7
assert abs(edge_bad1 - 2 * a * t_weak) < 1e-7
assert abs(edge_bad2 - 2 * a * t_strong) < 1e-7
E_dimer, w_dimer = bloch_spectrum(dimer, true_tau)
for low, high in ((2.0, 5.0), (4.0, 8.0)):
    target = quad(sigma_dimer, low, high)[0]
    assert abs(window(E_dimer, w_dimer, low, high) / target - 1) < 0.01

# Zigzag: transverse velocity i[H, y] for rows separated by offset
offset = np.sqrt(bond_length**2 - a**2)
k_example = np.arccos(2.0 / (4 * t)) / a
h = hamiltonian(k_example, uniform, 2)
energy, states = np.linalg.eigh(h)
y = np.diag([0.0, offset])
v_perp = abs((states.conj().T @ (1j * (h @ y - y @ h)) @ states)[1, 0])
assert abs(v_perp - offset * (energy[1] - energy[0]) / 2) < 1e-10

# Conversion to a bulk of parallel chains
to_S_per_cm = const.e**2 / const.hbar * 1e-9 / (area * 1e-18) / 100


def im_eps(sigma, E):
    omega = E * const.e / const.hbar
    return sigma * to_S_per_cm * 100 / (const.epsilon_0 * omega)


dE_example, v_false = interband(k_example, uniform, no_tau)
v_true = interband(k_example, uniform, true_tau)[1]
v_diag = abs(bands_and_velocity(k_example, uniform, true_tau)[1][0, 0].real)
to_m_per_s = 1e-9 * const.e / const.hbar
plasma = np.sqrt(4 / np.pi * const.e / const.epsilon_0 * 1e9 * t * a / area)
kT = const.k * temperature / const.e
blocking = 2 / (np.exp(2.0 / (2 * kT)) + 1)
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps_r * a * 1e-9)

print(f"Hopping t: {t:.2f} eV; spacing a: {a:.3f} nm")
print(f"Area per chain: {area:.2f} nm^2; folded-band limit 4t: {4*t:.1f} eV")
print(f"Example ka/pi: {k_example*a/np.pi:.4f}; transition: {dE_example:.3f} eV")
print(f"hbar*v interband, positions omitted: {v_false:.4f} eV nm")
print(f"hbar*v interband, positions included: {v_true:.6f} eV nm")
print(f"hbar*v within a band (magnitude): {v_diag:.4f} eV nm")
print(f"False interband velocity: {v_false*to_m_per_s:.3e} m/s")
print(f"3-site cell, largest interband hbar*v, omitted: {triple_bad:.4f} eV nm")
print(f"3-site cell, same, positions included: {triple_good:.6f} eV nm")
for E in (2.0, 5.0):
    s = sigma_false(E)
    print(f"False sigma at {E:.0f} eV: {s*to_S_per_cm:.1f} S/cm")
    print(f"False Im eps at {E:.0f} eV: {im_eps(s, E):.3f}")
print("Spectral weights below in e^2/hbar^2 * eV nm")
print(f"Window 3-8 eV, false formula: {target_window:.4f}")
print(f"Window 3-8 eV, open chain 1200, collapsed sites: {bad_window:.4f}")
print(f"Window 3-8 eV, open chain 1200, true sites: {true_window:.5f}")
print(f"True-site window, 600 sites over 1200 sites: {end_ratio:.3f}")
print(f"Total, open chain 1200, true sites: {true_total:.4f}")
print(f"Total, open chain 1200, collapsed sites: {bad_total:.4f}")
for electrons, w_d, w_f in fill_rows:
    print(f"{electrons:.1f} electrons/site: Drude {w_d:.4f}, false {w_f:.4f}")
print(f"Dimerised chain, true interband total: {w_dimer.sum():.4f}")
print(f"Dimer hoppings: {t_strong:.2f}, {t_weak:.2f} eV; gap: {gap:.2f} eV")
for E in (2.0, 5.0):
    s = sigma_dimer(E)
    print(f"Dimer true sigma at {E:.0f} eV: {s*to_S_per_cm:.1f} S/cm")
    print(f"Dimer true Im eps at {E:.0f} eV: {im_eps(s, E):.3f}")
print(f"Dimer edge hbar*v, true: {edge_true:.4f} eV nm")
print(f"Dimer edge, omitted, strong bond in cell: {edge_bad1:.4f} eV nm")
print(f"Dimer edge, omitted, weak bond in cell: {edge_bad2:.4f} eV nm")
print(f"Edge strength ratios to true: {(edge_bad1/edge_true)**2:.3f}, "
      f"{(edge_bad2/edge_true)**2:.3f}")
print(f"Strong-bond shortening along axis: {shift:.3f} nm")
print(f"Its change of edge hbar*v, cell length fixed: {100*(edge_shifted/edge_true-1):.2f} %")
print(f"Plasma energy of uniform chains: {plasma:.2f} eV")
print(f"Assumed scattering width: {scattering:.2f} eV")
for E in (2.0, 5.0):
    drude_eps = plasma**2 * scattering / (E * (E**2 + scattering**2))
    print(f"Drude Im eps at {E:.0f} eV: {drude_eps:.3f}")
print(f"Bond length: {bond_length:.2f} nm; zigzag offset: {offset:.4f} nm")
print(f"Perpendicular hbar*v at 2 eV: {v_perp:.4f} eV nm")
print(f"Perpendicular / false parallel strength, no repulsion: {(v_perp/v_false)**2:.3f}")
print(f"kT at {temperature:.0f} K: {kT:.4f} eV; "
      f"thermal loss at 2 eV: {blocking:.1e}")
print(f"Coulomb energy at distance a, eps_r {eps_r:.0f}: {coulomb:.2f} eV")
print("OK")
```

Running it gives:

```
Hopping t: 2.50 eV; spacing a: 0.120 nm
Area per chain: 0.15 nm^2; folded-band limit 4t: 10.0 eV
Example ka/pi: 0.4359; transition: 2.000 eV
hbar*v interband, positions omitted: 0.1200 eV nm
hbar*v interband, positions included: 0.000000 eV nm
hbar*v within a band (magnitude): 0.5879 eV nm
False interband velocity: 1.823e+05 m/s
3-site cell, largest interband hbar*v, omitted: 0.6159 eV nm
3-site cell, same, positions included: 0.000000 eV nm
False sigma at 2 eV: 198.7 S/cm
False Im eps at 2 eV: 0.739
False sigma at 5 eV: 562.1 S/cm
False Im eps at 5 eV: 0.836
Spectral weights below in e^2/hbar^2 * eV nm
Window 3-8 eV, false formula: 0.2124
Window 3-8 eV, open chain 1200, collapsed sites: 0.2117
Window 3-8 eV, open chain 1200, true sites: 0.00040
True-site window, 600 sites over 1200 sites: 2.007
Total, open chain 1200, true sites: 0.5997
Total, open chain 1200, collapsed sites: 1.1918
0.5 electrons/site: Drude 0.4243, false 0.4243
0.8 electrons/site: Drude 0.5706, false 0.5706
1.0 electrons/site: Drude 0.6000, false 0.6000
Dimerised chain, true interband total: 0.6169
Dimer hoppings: 2.85, 2.15 eV; gap: 1.40 eV
Dimer true sigma at 2 eV: 3409.2 S/cm
Dimer true Im eps at 2 eV: 12.672
Dimer true sigma at 5 eV: 183.6 S/cm
Dimer true Im eps at 5 eV: 0.273
Dimer edge hbar*v, true: 0.6000 eV nm
Dimer edge, omitted, strong bond in cell: 0.5160 eV nm
Dimer edge, omitted, weak bond in cell: 0.6840 eV nm
Edge strength ratios to true: 0.740, 1.300
Strong-bond shortening along axis: 0.004 nm
Its change of edge hbar*v, cell length fixed: -0.47 %
Plasma energy of uniform chains: 6.79 eV
Assumed scattering width: 0.10 eV
Drude Im eps at 2 eV: 0.575
Drude Im eps at 5 eV: 0.037
Bond length: 0.14 nm; zigzag offset: 0.0721 nm
Perpendicular hbar*v at 2 eV: 0.0721 eV nm
Perpendicular / false parallel strength, no repulsion: 0.361
kT at 300 K: 0.0259 eV; thermal loss at 2 eV: 3.2e-17
Coulomb energy at distance a, eps_r 3: 4.00 eV
OK
```
